# Six neighbours, two percolation thresholds: why coordination number is not enough: a numerical check

```python
"""
RESULT UNDER TEST: the number of neighbours z does not fix the site-percolation
threshold p_c.  Triangular and simple-cubic lattices both have z = 6, but
p_c(triangular) = 1/2 and p_c(cubic) is near 0.312.  At equal z = 6:
    1/5 (tree) <= p_c(cubic) <= p_c(triangular) = 1/2.
Symbols: p = probability that a site is occupied; L = sample edge in sites;
sample threshold = smallest p at which one random sample is crossed;
g = film conductivity relative to the fully occupied cubic network.
Example: mixed conducting and insulating grains, monolayer against thick film.
"""
import numpy as np
from scipy import constants as const
from scipy.ndimage import label, convolve, generate_binary_structure
from scipy.sparse import coo_matrix, diags
from scipy.sparse.csgraph import connected_components
from scipy.sparse.linalg import spsolve

rng = np.random.default_rng(20)
TRI = np.array([[0, 1, 1], [1, 1, 1], [1, 1, 0]])
SQUARE = generate_binary_structure(2, 1).astype(int)
CUBIC = generate_binary_structure(3, 1).astype(int)
z_tri, z_cubic = int(TRI.sum()) - 1, int(CUBIC.sum()) - 1
assert z_tri == z_cubic == 6

# ---- every configuration of a 4 x 4 rhombus: occupied or vacant crossing ----
def crosses(occupied, structure):
    """True where occupied sites join the first row to the last row."""
    reached = np.zeros_like(occupied)
    reached[:, 0] = occupied[:, 0]
    offsets = np.argwhere(structure) - 1
    for _ in range(16):
        padded = np.pad(reached, ((0, 0), (1, 1), (1, 1)))
        grown = np.zeros_like(reached)
        for di, dj in offsets:
            grown |= padded[:, 1 + di:5 + di, 1 + dj:5 + dj]
        reached = grown & occupied
    return reached[:, -1].any(axis=1)

bits = (np.arange(2**16)[:, None] >> np.arange(16)) & 1
configs = bits.astype(bool).reshape(-1, 4, 4)
vacant_turned = np.ascontiguousarray(np.swapaxes(~configs, 1, 2))
tri_cross = crosses(configs, TRI)
tri_exactly_one = tri_cross != crosses(vacant_turned, TRI)
sq_cross = crosses(configs, SQUARE)
sq_exactly_one = sq_cross != crosses(vacant_turned, SQUARE)
assert tri_exactly_one.all() and 2 * int(tri_cross.sum()) == 2**16
assert not sq_exactly_one.all()

# ---- exact small-cluster probabilities on three graphs with z = 6 ----
def cubic_neighbours(s):
    x, y, w = s
    return [(x+1, y, w), (x-1, y, w), (x, y+1, w),
            (x, y-1, w), (x, y, w+1), (x, y, w-1)]

def tri_neighbours(s):
    x, y = s
    return [(x+1, y), (x-1, y), (x, y+1), (x, y-1), (x-1, y-1), (x+1, y+1)]

def tree_neighbours(word):
    return [word[:-1] if word and word[-1] == -g else word + (g,)
            for g in (1, -1, 2, -2, 3, -3)]

def small_clusters(neighbours, origin, largest):
    """Counts clusters holding the origin by (size, number of border sites)."""
    counts, level = {}, {frozenset([origin])}
    for size in range(1, largest + 1):
        larger = set()
        for cluster in level:
            border = {n for s in cluster for n in neighbours(s)} - cluster
            key = (size, len(border))
            counts[key] = counts.get(key, 0) + 1
            if size < largest:
                larger.update(cluster | {n} for n in border)
        level = larger
    return counts

def chance_six_or_more(counts, p):
    return 1 - sum(c * p**(s - 1) * (1 - p)**b for (s, b), c in counts.items())

graphs = {"tree": (tree_neighbours, ()), "cubic": (cubic_neighbours, (0, 0, 0)),
          "triangular": (tri_neighbours, (0, 0))}
tables = {k: small_clusters(f, o, 5) for k, (f, o) in graphs.items()}
for p in np.linspace(0.05, 0.95, 19):
    tree_c, cubic_c, tri_c = [chance_six_or_more(tables[k], p) for k in graphs]
    assert tree_c >= cubic_c - 1e-12 and cubic_c >= tri_c - 1e-12
six_at_04 = {k: chance_six_or_more(tables[k], 0.40) for k in graphs}
assert six_at_04["tree"] > six_at_04["cubic"] > six_at_04["triangular"]

# ---- paths without shortcuts: no two non-consecutive sites are neighbours ----
def shortcut_free_counts(neighbours, origin, steps):
    paths, counts = [(origin,)], []
    for _ in range(steps):
        longer = []
        for path in paths:
            for n in neighbours(path[-1]):
                if n not in path and not set(neighbours(n)) & set(path[:-1]):
                    longer.append(path + (n,))
        paths = longer
        counts.append(len(paths))
    return counts

paths_tri = shortcut_free_counts(tri_neighbours, (0, 0), 5)
paths_cubic = shortcut_free_counts(cubic_neighbours, (0, 0, 0), 5)
assert all(c <= 6 * 3**n for n, c in enumerate(paths_tri))
assert paths_tri[1] == 6 * 3 and paths_cubic[1] == 6 * 5

# ---- simulated sample thresholds, found by bisection in p ----
def sample_thresholds(shape, structure, samples, low=0.0, high=1.0, steps=12,
                      present=None):
    found = np.empty(samples)
    for k in range(samples):
        u = rng.random(shape)
        if present is not None:
            u[~present] = 2.0
        lo, hi = low, high
        for _ in range(steps):
            mid = 0.5 * (lo + hi)
            names, number = label(u < mid, structure)
            touches = np.zeros(number + 1, bool)
            touches[names[0]] = True
            touches[0] = False
            if touches[names[-1]].any():
                hi = mid
            else:
                lo = mid
        found[k] = 0.5 * (lo + hi)
    return found

def mean_error(x):
    return x.mean(), x.std(ddof=1) / np.sqrt(len(x))

edge = 128
kagome_sites = np.ones((edge, edge), bool)
kagome_sites[::2, ::2] = False
degree = convolve(kagome_sites.astype(int), TRI, mode="constant") - 1
inner = np.zeros_like(kagome_sites)
inner[1:-1, 1:-1] = True
assert np.all(degree[inner & kagome_sites] == 4) and SQUARE.sum() - 1 == 4

tri_small = sample_thresholds((32, 32), TRI, 400)
tri_large = sample_thresholds((edge, edge), TRI, 250)
sq_large = sample_thresholds((edge, edge), SQUARE, 250)
kag_large = sample_thresholds((edge, edge), TRI, 250, present=kagome_sites)
pc_tri, err_tri = mean_error(tri_large)
pc_sq, err_sq = mean_error(sq_large)
pc_kag, err_kag = mean_error(kag_large)
kagome_exact = 1 - 2 * np.sin(np.pi / 18)
# tolerances: about five standard errors plus a small finite-size shift
assert abs(pc_tri - 0.5) < 0.006
assert abs(pc_kag - kagome_exact) < 0.007
assert pc_kag - pc_sq > 0.03
assert tri_large.std() < 0.5 * tri_small.std()

cub_small = sample_thresholds((14,) * 3, CUBIC, 800, 0.15, 0.55, 10)
cub_large = sample_thresholds((36,) * 3, CUBIC, 250, 0.15, 0.55, 10)

def zero_width_limit(small, large):
    s1, s2 = small.std(ddof=1), large.std(ddof=1)
    return (large.mean() * s1 - small.mean() * s2) / (s1 - s2)

pc_cubic = zero_width_limit(cub_small, cub_large)
err_cubic = np.std([zero_width_limit(rng.choice(cub_small, cub_small.size),
                                     rng.choice(cub_large, cub_large.size))
                    for _ in range(300)])
# tolerance: sampling error near 0.001 plus surface corrections of small cubes
assert abs(pc_cubic - 0.312) < 0.008
assert 1 / 5 < pc_cubic < 1 / 3 < pc_tri

packing = {"triangular": np.pi / (2 * np.sqrt(3)), "square": np.pi / 4,
           "kagome": 0.75 * np.pi / (2 * np.sqrt(3)), "cubic": np.pi / 6}
thresholds = {"triangular": pc_tri, "square": pc_sq, "kagome": pc_kag,
              "cubic": pc_cubic}
covered = {k: packing[k] * thresholds[k] for k in packing}
planar = [covered[k] for k in ("triangular", "square", "kagome")]
assert max(planar) / min(planar) < 1.08 and covered["cubic"] < 0.5 * min(planar)

# ---- film conductance from Kirchhoff's equations, unit contact conductance ----
def relative_conductivity(occupied, joined=1.0):
    """joined = probability that a touching conducting pair is connected."""
    index = np.arange(occupied.size).reshape(occupied.shape)
    a = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel(),
                        index[:, :, :-1].ravel()])
    b = np.concatenate([index[1:].ravel(), index[:, 1:].ravel(),
                        index[:, :, 1:].ravel()])
    on = occupied.ravel()
    keep = on[a] & on[b] & (rng.random(a.size) < joined)
    a, b = a[keep], b[keep]
    size = (occupied.size, occupied.size)
    part = connected_components(coo_matrix((np.ones(a.size), (a, b)), shape=size),
                                directed=False)[1]
    first, last = index[0].ravel(), index[-1].ravel()
    bridging = np.intersect1d(part[first], part[last])
    if bridging.size == 0:
        return 0.0
    live = np.isin(part, bridging)
    keep = live[a]
    a, b = a[keep], b[keep]
    links = coo_matrix((np.ones(a.size), (a, b)), shape=size).tocsr()
    links = links + links.T
    kirchhoff = (diags(np.asarray(links.sum(axis=1)).ravel()) - links).tocsr()
    volts = np.zeros(occupied.size)
    volts[first] = 1.0
    free = live.copy()
    free[first] = False
    free[last] = False
    f = np.flatnonzero(free)
    rows = kirchhoff[f]
    volts[f] = spsolve(rows[:, f].tocsc(), -(rows @ volts),
                       permc_spec="MMD_AT_PLUS_A")
    drop = volts[a] - volts[b]
    current = drop[a < first.size].sum()
    assert abs(current - np.sum(drop**2)) < 1e-8 * max(1.0, current)
    length, width, layers = occupied.shape
    return current * (length - 1) / (width * layers)

assert abs(relative_conductivity(np.ones((8, 7, 6), bool)) - 1) < 1e-9

fraction, layers, grain_nm, contact_ohm = 0.40, 25, 20.0, 3000.0
void, missing, temperature = 0.10, 0.10, 300.0
film = (36, 36, layers)
g_base = np.array([relative_conductivity(rng.random(film) < fraction)
                   for _ in range(6)])
g_void = np.array([relative_conductivity(rng.random(film) < fraction * (1 - void))
                   for _ in range(6)])
g_miss = np.array([relative_conductivity(rng.random(film) < fraction, 1 - missing)
                   for _ in range(6)])
assert np.all(g_base > 0) and np.all(tri_large > fraction)
assert g_void.mean() < g_base.mean() and g_miss.mean() < g_base.mean()

def sheet_kohm(g):
    return contact_ohm / (g.mean() * layers) / 1e3 if g.mean() > 0 else np.inf

# ---- sizes of neglected effects ----
barrier_eV, barrier_mass = 3.0, 0.5
carriers_cm3, carrier_mass, permittivity = 5e20, 0.35, 2.5
gap_cubic = (np.sqrt(2) - 1) * grain_nm
gap_tri = (np.sqrt(3) - 1) * grain_nm
decay = np.sqrt(2 * barrier_mass * const.m_e * barrier_eV * const.e) / const.hbar
log_tunnel = -2 * decay * gap_cubic * 1e-9 / np.log(10)
kT_meV = const.k * temperature / const.e * 1e3
charging_meV = const.e / (4 * np.pi * const.epsilon_0 * permittivity
                          * grain_nm * 1e-9) * 1e3
quantum_kohm = const.h / (2 * const.e**2) / 1e3
k_fermi = (3 * np.pi**2 * carriers_cm3 * 1e6)**(1 / 3)
fermi_eV = (const.hbar * k_fermi)**2 / (2 * carrier_mass * const.m_e) / const.e
field = 1.0 / (gap_tri * 1e-7) / 1e6

print(f"neighbours: triangular {z_tri}, cubic {z_cubic}")
print(f"4x4 rhombus configurations: {len(configs)}")
print(f"triangular: crossed {int(tri_cross.sum())}, "
      f"exactly-one rule holds in {int(tri_exactly_one.sum())}")
print(f"square: crossed {int(sq_cross.sum())}, "
      f"exactly-one rule holds in {int(sq_exactly_one.sum())}")
print("shortcut-free paths, 1-5 steps, triangular:", paths_tri)
print("shortcut-free paths, 1-5 steps, cubic:", paths_cubic)
for k in graphs:
    print(f"chance of cluster >= 6 sites at p=0.40, {k}: {six_at_04[k]:.4f}")
print(f"tree threshold 1/(z-1): {1 / (z_cubic - 1):.4f}")
print(f"triangular threshold, L={edge}: {pc_tri:.4f} +- {err_tri:.4f}")
print(f"triangular width: L=32 {tri_small.std():.4f}, L=128 {tri_large.std():.4f}")
print(f"cubic L=14: mean {cub_small.mean():.4f}, width {cub_small.std(ddof=1):.4f}")
print(f"cubic L=36: mean {cub_large.mean():.4f}, width {cub_large.std(ddof=1):.4f}")
print(f"cubic threshold, zero width: {pc_cubic:.4f} +- {err_cubic:.4f}")
print(f"square threshold (z=4): {pc_sq:.4f} +- {err_sq:.4f}")
print(f"kagome threshold (z=4): {pc_kag:.4f} +- {err_kag:.4f}")
print(f"kagome closed form: {kagome_exact:.4f}")
for k in packing:
    print(f"{k}: packing {packing[k]:.4f}, critical filled part {covered[k]:.3f}")
print(f"EXAMPLE: conducting fraction {fraction:.2f}, grain {grain_nm:.0f} nm")
print(f"film: {layers} layers, {layers * grain_nm:.0f} nm thick; "
      f"contact {contact_ohm / 1e3:.1f} kohm")
print(f"simulated film area: {film[0]} x {film[1]} grains, {len(g_base)} samples")
print(f"monolayers crossed at this fraction: {int((tri_large < fraction).sum())} "
      f"of {len(tri_large)}, edge {edge * grain_nm / 1e3:.2f} um")
print(f"lowest monolayer sample threshold: {tri_large.min():.3f}")
for name, g in (("film", g_base), ("film, 10% voids", g_void),
                ("film, 10% contacts missing", g_miss)):
    print(f"{name}: g = {g.mean():.4f} +- {mean_error(g)[1]:.4f}, "
          f"sheet {sheet_kohm(g):.2f} kohm/sq")
print(f"threshold in grain fraction with 10% voids: cubic "
      f"{pc_cubic / (1 - void):.3f}, triangular {0.5 / (1 - void):.3f}")
print(f"void part that would reach the bulk cubic threshold: {1 - pc_cubic / fraction:.3f}")
print(f"second-neighbour gap: cubic {gap_cubic:.2f} nm, triangular {gap_tri:.2f} nm")
print(f"barrier {barrier_eV:.1f} eV, mass {barrier_mass:.1f} m_e: "
      f"log10 tunnelling factor (cubic gap) {log_tunnel:.1f}")
print(f"charging energy {charging_meV:.1f} meV (permittivity {permittivity}); "
      f"kT {kT_meV:.1f} meV at {temperature:.0f} K")
print(f"resistance quantum h/2e^2: {quantum_kohm:.2f} kohm")
print(f"carriers {carriers_cm3:.0e} cm^-3, mass {carrier_mass} m_e: "
      f"Fermi energy {fermi_eV:.2f} eV")
print(f"mean field with 1 V across one monolayer gap: {field:.2f} MV/cm")
print("PASS")
```

Output:

```
neighbours: triangular 6, cubic 6
4x4 rhombus configurations: 65536
triangular: crossed 32768, exactly-one rule holds in 65536
square: crossed 22193, exactly-one rule holds in 44386
shortcut-free paths, 1-5 steps, triangular: [6, 18, 54, 162, 474]
shortcut-free paths, 1-5 steps, cubic: [6, 30, 126, 534, 2214]
chance of cluster >= 6 sites at p=0.40, tree: 0.9296
chance of cluster >= 6 sites at p=0.40, cubic: 0.9203
chance of cluster >= 6 sites at p=0.40, triangular: 0.8163
tree threshold 1/(z-1): 0.2000
triangular threshold, L=128: 0.5014 +- 0.0009
triangular width: L=32 0.0409, L=128 0.0137
cubic L=14: mean 0.3250, width 0.0269
cubic L=36: mean 0.3158, width 0.0101
cubic threshold, zero width: 0.3103 +- 0.0013
square threshold (z=4): 0.5924 +- 0.0009
kagome threshold (z=4): 0.6541 +- 0.0010
kagome closed form: 0.6527
triangular: packing 0.9069, critical filled part 0.455
square: packing 0.7854, critical filled part 0.465
kagome: packing 0.6802, critical filled part 0.445
cubic: packing 0.5236, critical filled part 0.162
EXAMPLE: conducting fraction 0.40, grain 20 nm
film: 25 layers, 500 nm thick; contact 3.0 kohm
simulated film area: 36 x 36 grains, 6 samples
monolayers crossed at this fraction: 0 of 250, edge 2.56 um
lowest monolayer sample threshold: 0.462
film: g = 0.0245 +- 0.0007, sheet 4.89 kohm/sq
film, 10% voids: g = 0.0079 +- 0.0005, sheet 15.13 kohm/sq
film, 10% contacts missing: g = 0.0110 +- 0.0005, sheet 10.88 kohm/sq
threshold in grain fraction with 10% voids: cubic 0.345, triangular 0.556
void part that would reach the bulk cubic threshold: 0.224
second-neighbour gap: cubic 8.28 nm, triangular 14.64 nm
barrier 3.0 eV, mass 0.5 m_e: log10 tunnelling factor (cubic gap) -45.1
charging energy 28.8 meV (permittivity 2.5); kT 25.9 meV at 300 K
resistance quantum h/2e^2: 12.91 kohm
carriers 5e+20 cm^-3, mass 0.35 m_e: Fermi energy 0.66 eV
mean field with 1 V across one monolayer gap: 0.68 MV/cm
PASS
```
